# Why spontaneous emission does not explain nuclear spin relaxation

**Q:** After a pulse has inverted the small population difference between the two Zeeman levels of the protons in my liquid sample, they return to equilibrium within seconds. I take this to be spontaneous emission: an excited spin drops down and gives off a radio photon. What is wrong with that?

**A:** The process exists, but its rate has to be calculated before it can be held responsible. Take one isolated proton in free space at zero temperature. I use SI units and the Hamiltonian $H=-\gamma\hbar B_0I_z$ with $\gamma>0$, so $m=-\tfrac12$ is the upper level and the splitting is $\hbar\omega$ with $\omega=\gamma B_0$.

The spin couples to the radiation field through $-\boldsymbol\mu\cdot\mathbf B$, with $\boldsymbol\mu=\gamma\hbar\mathbf I$. We need the matrix element from the upper to the lower level. Since $I_x=(I_++I_-)/2$, $I_y=(I_+-I_-)/(2i)$ and $\langle+\tfrac12|I_+|-\tfrac12\rangle=1$,

$$\boldsymbol\mu_{fi}=\frac{\gamma\hbar}{2}(1,-i,0),\qquad |\boldsymbol\mu_{fi}|^2=\frac{\gamma^2\hbar^2}{4}(1+1)=\frac{\gamma^2\hbar^2}{2}.$$

**Q:** At zero temperature there is no radiation. What field does the moment couple to?

**A:** To the quantized modes, which can each accept a photon. Put the field in a large box of volume $V$. A mode has the magnetic field operator $b\,\hat{\mathbf b}\,(a\,e^{i\mathbf k\cdot\mathbf r}+a^\dagger e^{-i\mathbf k\cdot\mathbf r})$, where $\hat{\mathbf b}$ is a unit vector perpendicular to $\mathbf k$. Its vacuum mean square is $b^2$. Half of the vacuum energy $\hbar\omega/2$ is magnetic, so

$$\frac{Vb^2}{2\mu_0}=\frac{\hbar\omega}{4}\quad\Rightarrow\quad b^2=\frac{\mu_0\hbar\omega}{2V}.$$

With the spin at the origin, the matrix element for emitting one photon has magnitude $b\,|\boldsymbol\mu_{fi}\cdot\hat{\mathbf b}|$. The coupling is weak, so Fermi's golden rule applies:

$$A=\frac{2\pi}{\hbar^2}\sum_{\text{modes}}b^2|\boldsymbol\mu_{fi}\cdot\hat{\mathbf b}|^2\,\delta(\omega_k-\omega).$$

For each polarization, the number of modes in $d\omega\,d\Omega$ is $V\,d^3k/(2\pi)^3=V\omega^2d\omega\,d\Omega/(8\pi^3c^3)$. The box volume cancels:

$$\frac{dA}{d\Omega}=\frac{2\pi}{\hbar^2}\,\frac{\mu_0\hbar\omega}{2V}\,\frac{V\omega^2}{8\pi^3c^3}\sum_{\rm pol}|\boldsymbol\mu_{fi}\cdot\hat{\mathbf b}|^2=\frac{\mu_0\omega^3}{8\pi^2\hbar c^3}\sum_{\rm pol}|\boldsymbol\mu_{fi}\cdot\hat{\mathbf b}|^2.$$

The two polarization vectors span the plane perpendicular to $\hat{\mathbf k}$, so the sum is $|\boldsymbol\mu_{fi}|^2-|\hat{\mathbf k}\cdot\boldsymbol\mu_{fi}|^2$. For emission at angle $\theta$ to $\mathbf B_0$ and azimuth $\phi$, $\hat{\mathbf k}\cdot\boldsymbol\mu_{fi}=(\gamma\hbar/2)\sin\theta\,e^{-i\phi}$, whose squared magnitude is $\tfrac12|\boldsymbol\mu_{fi}|^2\sin^2\theta$. The sum is therefore $\tfrac12|\boldsymbol\mu_{fi}|^2(1+\cos^2\theta)$. With $u=\cos\theta$, its integral over directions is

$$\frac{|\boldsymbol\mu_{fi}|^2}{2}\,2\pi\int_{-1}^{1}(1+u^2)\,du=\pi|\boldsymbol\mu_{fi}|^2\left(2+\frac23\right)=\frac{8\pi}{3}|\boldsymbol\mu_{fi}|^2.$$

Thus

$$A=\frac{\mu_0\omega^3|\boldsymbol\mu_{fi}|^2}{3\pi\hbar c^3}=\frac{\mu_0\gamma^2\hbar\,\omega^3}{6\pi c^3}.$$

**Q:** And for a proton in a 500 MHz spectrometer?

**A:** For a bare proton $\gamma=2.675\times10^{8}\ \mathrm{rad\,s^{-1}\,T^{-1}}$, and $\omega=2\pi\times500\ \mathrm{MHz}=3.142\times10^{9}\ \mathrm{rad\,s^{-1}}$. Then

$$A=\frac{\mu_0\hbar\,(2.675\times10^{8})^2(3.142\times10^{9})^3}{6\pi c^3}=5.79\times10^{-22}\ \mathrm{s^{-1}},$$

with $\mu_0$, $\hbar$ and $c$ in SI units. The lifetime $1/A$ is $1.73\times10^{21}$ s, or $5.5\times10^{13}$ years.

The factor $\omega^3$ is largely responsible. With the same moment, a lifetime of one second would need a frequency of $500\ \mathrm{MHz}\times(5.79\times10^{-22})^{-1/3}=6.0\times10^{15}$ Hz, in the ultraviolet.

**Q:** My sample is at 300 K, though. Thermal photons should stimulate the transition.

**A:** They do. Let $n$ be the mean photon number per mode at $\omega$. The squared matrix elements of $a^\dagger$ and $a$ give a downward rate $(n+1)A$ and an upward rate $nA$. Let $D$ be the lower population minus the upper, with total population one. The upper population is $(1-D)/2$ and the lower $(1+D)/2$. Each downward jump raises $D$ by 2 and each upward jump lowers it by 2, so

$$\dot D=2(n+1)A\,\frac{1-D}{2}-2nA\,\frac{1+D}{2}=A\,[1-(2n+1)D].$$

The relaxation rate is $(2n+1)A$. With $n=1/(e^{x}-1)$ and $x=\hbar\omega/k_BT$,

$$2n+1=\frac{e^x+1}{e^x-1}=\coth\frac{x}{2}.$$

Here $x=8.00\times10^{-5}$ and $2n+1=2.50\times10^4$. The rate becomes $2.50\times10^4\times5.79\times10^{-22}=1.45\times10^{-17}\ \mathrm{s^{-1}}$, a time constant of about $2.2\times10^9$ years.

**Q:** But the spin is not in free space. It sits inside a coil tuned to its own frequency.

**A:** That raises the rate much more. Model the coil as one resonant mode whose magnetic field is uniform, points along $x$ and fills a volume $V_c$. The same energy argument gives $b_c^2=\mu_0\hbar\omega/(2V_c)$. Since $|\langle+\tfrac12|I_x|-\tfrac12\rangle|=\tfrac12$, the coupling is $g=\gamma b_c/2$. The mode loses energy at the rate $\kappa=\omega/Q$, where $Q$ is the quality factor.

Let $c_e$ be the amplitude for an excited spin and an empty coil, and $c_1$ that for a spin in the lower level and one photon. On resonance, keeping just these two states and choosing their phases suitably,

$$\dot c_e=-igc_1,\qquad \dot c_1=-igc_e-\frac{\kappa}{2}c_1.$$

For $g\ll\kappa$, $c_1$ follows $c_e$ quasi-statically. Setting $\dot c_1\approx0$ gives $c_1\approx-2igc_e/\kappa$, hence $\dot c_e\approx-(2g^2/\kappa)c_e$. The population $|c_e|^2$ decays twice as fast as the amplitude:

$$A_c=\frac{4g^2}{\kappa}=\frac{\gamma^2b_c^2Q}{\omega}=\frac{\mu_0\gamma^2\hbar Q}{2V_c}.$$

Choose $Q=500$ and $V_c=1\ \mathrm{cm^3}$. Then $g=6.1\times10^{-5}\ \mathrm{rad\,s^{-1}}$ is indeed far below $\kappa=6.3\times10^{6}\ \mathrm{s^{-1}}$, and $A_c=2.37\times10^{-15}\ \mathrm{s^{-1}}$, about four million times $A$. If the coil mode stays thermal at 300 K, the factors $n+1$ and $n$ enter as before, giving $2.50\times10^4\times2.37\times10^{-15}=5.9\times10^{-11}\ \mathrm{s^{-1}}$. The time constant is still about 530 years. This is a single-spin rate. It does not describe radiation damping, the coherent reaction of a coil to the magnetization of many spins, which in a concentrated sample such as water can act within milliseconds.

**Q:** Leaving that collective effect aside, what brings the spins back in seconds?

**A:** Magnetic fields from their surroundings, for instance from neighbouring moments, which fluctuate as molecules move. Consider a model with independent, zero-mean fields $b_x(t)$ and $b_y(t)$, each with correlation function $b_{\rm loc}^2e^{-|s|/\tau}$ at time separation $s$. The model ignores the neighbours' own precession in $\mathbf B_0$, so its dependence on $\omega\tau$ is not quantitative for pairs of protons.

The perturbation is $-\gamma\hbar(b_xI_x+b_yI_y)$. For the downward transition its matrix element is $-\tfrac12\gamma\hbar(b_x-ib_y)$. First-order perturbation theory gives, up to a phase, the amplitude

$$\frac{\gamma}{2}\int_0^t\,[b_x(t')-ib_y(t')]\,e^{-i\omega t'}dt'.$$

In the averaged square the cross terms between $b_x$ and $b_y$ vanish, and the two remaining correlations add to $2b_{\rm loc}^2e^{-|s|/\tau}$. For $t\gg\tau$ the double time integral becomes $t$ times an integral over $s$. The transition probability is then $Wt$, with

$$W=\frac{\gamma^2}{4}\,2b_{\rm loc}^2\int_{-\infty}^{\infty}e^{-|s|/\tau}e^{-i\omega s}ds=\frac{\gamma^2b_{\rm loc}^2}{2}\,\frac{2\tau}{1+\omega^2\tau^2}.$$

The upward transition changes the signs of $i$ and gives the same $W$. Each jump changes $D$ by 2, so $\dot D=-2WD$ and

$$\frac1{T_1}=2W=\frac{2\gamma^2b_{\rm loc}^2\tau}{1+\omega^2\tau^2}.$$

A constant rate requires times long compared with $\tau$ during which the spin has barely changed, that is $W\tau\ll1$. Since $W\tau=(\gamma b_{\rm loc}\tau)^2/(1+\omega^2\tau^2)$, the condition $\gamma b_{\rm loc}\tau\ll1$ is sufficient.

**Q:** Does that give seconds with reasonable fields?

**A:** Take $b_{\rm loc}=0.5$ mT and $\tau=5$ ps as round model values. Then $\gamma b_{\rm loc}\tau=6.69\times10^{-7}$ and $\omega\tau=0.016$, so the denominator is practically one:

$$\frac1{T_1}\approx\frac{2(6.69\times10^{-7})^2}{5\times10^{-12}\ \mathrm s}=0.179\ \mathrm{s^{-1}},\qquad T_1\approx5.6\ \mathrm s.$$

This rate is $3\times10^{20}$ times $A$. Slower motion with $\tau=1$ ns has $\omega\tau=3.14$ and gives $T_1\approx0.30$ s. In this model the rate is set by the strength of the fluctuations at the Larmor frequency. At fixed $b_{\rm loc}$ and $\omega$, the rate is largest at $\omega\tau=1$, where the derivative of $\tau/(1+\omega^2\tau^2)$ vanishes.

**Q:** Equal rates up and down would equalize the populations. Where does the equilibrium polarization come from?

**A:** From the exchange of energy with surroundings at a finite temperature. The prescribed classical field omits this: it acts on the spin, but the spin does not act back on it. When the spin drops, the surroundings go from a state of energy $E$ to one of energy $E+\hbar\omega$. The reverse jump has the same squared matrix element but starts from the state of higher energy. In surroundings at temperature $T$, that state is less probable by $e^{-\hbar\omega/k_BT}$. Hence $W_\downarrow/W_\uparrow=e^{x}$, and balancing the jumps gives

$$D_{\rm eq}=\frac{W_\downarrow-W_\uparrow}{W_\downarrow+W_\uparrow}=\frac{e^x-1}{e^x+1}=\tanh\frac{x}{2}=4.0\times10^{-5}.$$

So the spin does give up its quantum $\hbar\omega$, but in this mechanism the surroundings take up the energy, not a radio photon.
